# Josephson Critical Current Through a Weak Spin-Filter Barrier: a program that tests the result

```python
# Result under test: for singlet superconductors without exchange splitting,
# joined by a weak spin-filter barrier, the critical current at fixed normal
# conductance G_N is multiplied by sqrt(1 - P^2), provided that all channels
# have the same P and spin mixing is negligible:
#   I_c = (pi*gap/(2e)) * G_N * sqrt(1-P^2) * tanh(gap/(2kT)).
# P = (T_up-T_dn)/(T_up+T_dn): conductance polarization; T_s: transmission of
# spin s; E_J: Josephson energy in F = -E_J*cos(phase); kT: thermal energy.
# A spin-mixing angle is the difference of the two spins' reflection phases.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal

# ---------- BdG diagonalization of two contacted continua ----------
# Levels xi = sinh(x) sample a flat band; the quadrature weight of each level
# enters its amplitude at the contact. Energies are in units of the left gap.
step = 0.3
grid = np.arange(-30, 31) * step
levels = np.sinh(grid)
contact = np.sqrt(np.cosh(grid) * step)
local = np.outer(contact, contact)


def free_energy(phase, hop_up, hop_dn, gap_l, gap_r, kt, exchange=0.0):
    n = len(levels)
    h = np.zeros((4 * n, 4 * n), dtype=complex)
    for side, pair in enumerate((gap_l, gap_r * np.exp(1j * phase))):
        e = slice(2 * side * n, (2 * side + 1) * n)
        p = slice((2 * side + 1) * n, (2 * side + 2) * n)
        h[e, e] = np.diag(levels) + exchange * local
        h[p, p] = -np.diag(levels) + exchange * local
        h[e, p] = pair * np.eye(n)
        h[p, e] = np.conj(pair) * np.eye(n)
    h[:n, 2 * n:3 * n] = hop_up * local
    h[2 * n:3 * n, :n] = hop_up * local
    h[n:2 * n, 3 * n:] = -hop_dn * local
    h[3 * n:, n:2 * n] = -hop_dn * local
    energies = np.linalg.eigvalsh(h)
    return -kt * np.sum(np.logaddexp(0.0, -energies / kt))


def josephson_energy(*args, **kw):
    return 0.5 * (free_energy(np.pi, *args, **kw)
                  - free_energy(0.0, *args, **kw))


mean_t = 1e-4
kt_test = 0.4


def hoppings(pol):
    return [np.sqrt(mean_t * (1 + s * pol)) / (2 * np.pi) for s in (1, -1)]


reference = josephson_energy(*hoppings(0.0), 1.0, 1.0, kt_test)
reference_formula = 0.25 * mean_t * np.tanh(1 / (2 * kt_test))
assert abs(reference / reference_formula - 1) < 3e-3
scan = []
for pol in (0.3, 0.6, 0.9, 0.99):
    ratio = josephson_energy(*hoppings(pol), 1.0, 1.0, kt_test) / reference
    assert abs(ratio - np.sqrt(1 - pol**2)) < 1e-3
    scan.append((pol, ratio))
up, dn = hoppings(0.8)
unequal = (josephson_energy(up, dn, 1.0, 0.4, kt_test)
           / josephson_energy(*hoppings(0.0), 1.0, 0.4, kt_test))
assert abs(unequal - np.sqrt(1 - 0.8**2)) < 1e-3
reversed_sign = josephson_energy(up, -dn, 1.0, 1.0, kt_test) / reference
assert abs(reversed_sign + np.sqrt(1 - 0.8**2)) < 1e-3
# The phase dependence is sinusoidal: the midpoint lies halfway.
f0, fh, fp = [free_energy(a, up, dn, 1.0, 1.0, kt_test)
              for a in (0.0, np.pi / 2, np.pi)]
assert abs((fh - f0) / (fp - f0) - 0.5) < 1e-3

# ---------- normal transmission of a weak link between two chains ----------
n_chain = 1200
chain_e, chain_v = eigh_tridiagonal(np.zeros(n_chain), -np.ones(n_chain - 1))
width = 0.03
edge_dos = np.sum(chain_v[0]**2 * np.exp(-chain_e**2 / (2 * width**2))
                  ) / (width * np.sqrt(2 * np.pi))
link = 0.02
wave = np.exp(1j * np.pi / 2)
amps = np.linalg.solve(np.array([[wave, link * wave], [link, wave**2]]),
                       np.array([-1 / wave, -link]))
chain_t = abs(amps[1])**2
chain_formula = 4 * np.pi**2 * edge_dos**2 * link**2
assert abs(chain_t / chain_formula - 1) < 5e-3


# ---------- scattering determinant: dF/dphase, any transmission ----------
def phase_slope(r_up, t_up, r_dn, t_dn, phase, gap, kt, n_max):
    def smatrix(r, t):
        r, t = np.atleast_1d(r), np.atleast_1d(t)
        return np.stack([np.stack([r, t], -1), np.stack([t, r], -1)], -2)
    s_e = smatrix(r_up, t_up)
    s_h = np.conj(smatrix(r_dn, t_dn))
    turn = np.diag([1.0, np.exp(1j * phase)])
    dturn = np.diag([0.0, 1j * np.exp(1j * phase)])
    m = s_e @ turn @ s_h @ turn.conj()
    dm = s_e @ dturn @ s_h @ turn.conj() + s_e @ turn @ s_h @ dturn.conj()
    omega = (2 * np.arange(n_max) + 1) * np.pi * kt / gap
    a2 = (1 / (np.sqrt(1 + omega**2) + omega))**2
    a2 = a2[None, :, None, None]
    x = np.linalg.solve(np.eye(2) + a2 * m[:, None], a2 * dm[:, None])
    return -2 * kt * np.sum(np.trace(x, axis1=-2, axis2=-1).real, axis=1)


# Strong spin mixing: determinant against diagonalization with a local
# exchange potential of opposite sign for the two spins.
v = 0.3 / np.pi
mix_angle = 4 * np.arctan(np.pi * v)
t_mix = mean_t / (1 + (np.pi * v)**2)**2
half = np.exp(-0.5j * mix_angle)
root_r, root_t = np.sqrt(1 - t_mix), 1j * np.sqrt(t_mix)
slope_mix = phase_slope(root_r * half, root_t * half, root_r / half,
                        root_t / half, np.pi / 2, 1.0, kt_test, 20000)[0]
diag_mix = josephson_energy(*hoppings(0.0), 1.0, 1.0, kt_test, exchange=v)
assert abs(diag_mix / slope_mix - 1) < 5e-3
mix_ratio = diag_mix / (t_mix / 4 * np.tanh(1 / (2 * kt_test)))
assert abs(mix_ratio - 1) > 0.01

# ---------- worked example: Pb electrodes, model magnetic barrier ----------
fermi = 9.5            # eV, rough, free-electron Pb
gap = 1.2              # meV, rough, Pb at 4.2 K
temperature = 4.2      # K
u_up, u_dn = 0.55, 0.85   # eV, model barrier heights above Fermi level
thick = 1.5            # nm
side = 10.0            # um
mag_field = 1.5        # T, rough mu0*M of a saturated magnetic insulator
london = 40.0          # nm, rough penetration depth of Pb
e, hbar, h_pl = const.e, const.hbar, const.h
kt = const.k * temperature / e * 1e3
h2m = hbar**2 / (2 * const.m_e) / e * 1e18   # eV nm^2


def barrier(e_par, height):
    k = np.sqrt((fermi - e_par) / h2m)
    q = np.sqrt((height + e_par) / h2m)
    d = np.exp(-q * thick)
    a = np.zeros((len(k), 4, 4), dtype=complex)
    b = np.zeros((len(k), 4, 1), dtype=complex)
    # unknowns: reflected, two evanescent, transmitted amplitudes
    a[:, 0, 0], a[:, 0, 1], a[:, 0, 2] = -1, 1, d
    a[:, 1, 0], a[:, 1, 1], a[:, 1, 2] = 1j * k, -q, q * d
    a[:, 2, 1], a[:, 2, 2], a[:, 2, 3] = d, 1, -1
    a[:, 3, 1], a[:, 3, 2], a[:, 3, 3] = -q * d, q, -1j * k
    b[:, 0, 0], b[:, 1, 0] = 1, 1j * k
    s = np.linalg.solve(a, b)[:, :, 0]
    assert np.max(abs(abs(s[:, 0])**2 + abs(s[:, 3])**2 - 1)) < 1e-10
    return s[:, 0], s[:, 3]


nodes, weights = np.polynomial.legendre.leggauss(80)
e_par = 1.5 * (nodes + 1)                       # 0 to 3 eV
density = 1.5 * weights / (4 * np.pi * h2m)     # channels per nm^2
r_u, t_u = barrier(e_par, u_up)
r_d, t_d = barrier(e_par, u_dn)
sum_up = np.sum(density * abs(t_u)**2)
sum_dn = np.sum(density * abs(t_d)**2)
pol = (sum_up - sum_dn) / (sum_up + sum_dn)
factor = np.sqrt(1 - pol**2)
g_area = e**2 / h_pl * (sum_up + sum_dn)        # S per nm^2
n_freq = 4000
slopes = phase_slope(r_u, t_u, r_d, t_d, np.pi / 2, gap, kt, n_freq)
plain = phase_slope(abs(r_u), 1j * abs(t_u), abs(r_d), 1j * abs(t_d),
                    np.pi / 2, gap, kt, n_freq)
to_current = 2 * e / hbar * 1e-3 * e            # meV to A
jc_full = to_current * np.sum(density * slopes)
jc_plain = to_current * np.sum(density * plain)
icrn_zero = np.pi * gap / 2 * np.tanh(gap / (2 * kt))   # mV
icrn_filter = icrn_zero * factor
icrn_full = jc_full / g_area * 1e3
channel_ratio = jc_plain / g_area * 1e3 / icrn_filter
mixing_ratio = jc_full / jc_plain
assert 0.97 < channel_ratio < 1 + 1e-4
assert abs(icrn_full / icrn_filter - 1) < 0.03
r0u, t0u = barrier(np.array([0.0]), u_up)
r0d, t0d = barrier(np.array([0.0]), u_dn)
theta = abs(np.angle(r0u * np.conj(r0d))[0])
ic = jc_full * (side * 1e3)**2
ej_over_kt = hbar * ic / (2 * e) / (const.k * temperature)
flux0 = h_pl / (2 * e)
flux_ratio = mag_field * thick * 1e-9 * side * 1e-6 / flux0
comp_field = mag_field * thick / (2 * london + thick)
lambda_j = np.sqrt(hbar / (2 * e * const.mu_0 * jc_full * 1e18
                           * (2 * london + thick) * 1e-9))
bohr = const.physical_constants['Bohr magneton'][0]
zeeman = bohr * comp_field / e * 1e3


# ---------- strong electron-phonon coupling, Einstein phonon ----------
# The low frequency cutoff and the polynomial continuation make the Pb results
# rough: converged, the gap is about 1.56 meV and the multiplier about 0.78.
def strong_coupling(lam, phonon, mu_star, kt_ph):
    n = int(10 * phonon / (2 * np.pi * kt_ph))
    w = (2 * np.arange(-n, n) + 1) * np.pi * kt_ph
    kernel = lam * phonon**2 / (phonon**2 + (w[:, None] - w[None, :])**2)
    d = np.full(2 * n, 3 * kt_ph)
    for _ in range(500):
        root = np.sqrt(w**2 + d**2)
        z = 1 + np.pi * kt_ph * (kernel @ (w / root)) / w
        d_new = np.pi * kt_ph * ((kernel - mu_star) @ (d / root)) / z
        change = np.max(abs(d_new - d))
        d = d_new
    assert change < 1e-7 * kt_ph and d[n] > 0.1 * kt_ph
    x = w[n:n + 4]**2
    fit = np.polyfit(x / (x + phonon**2), d[n:n + 4], 3)
    edge = d[n]
    for _ in range(60):
        edge = np.polyval(fit, -edge**2 / (phonon**2 - edge**2))
    total = kt_ph * np.sum(d**2 / (w**2 + d**2))
    return edge, total / (edge / 2 * np.tanh(edge / (2 * kt_ph)))


lam_pb, phonon_pb, mu_pb = 1.5, 5.4, 0.1   # rough Pb values, phonon in meV
edge_pb, strong_pb = strong_coupling(lam_pb, phonon_pb, mu_pb, kt)
_, strong_weak = strong_coupling(0.3, 200.0, 0.0, 0.9)
assert strong_pb < strong_weak and abs(strong_weak - 1) < 0.1

# ---------- output ----------
print("TESTS (left gap = 1, kT = 0.4)")
print(f"E_J at P=0, diagonalized: {reference:.5e}")
print(f"E_J at P=0, formula: {reference_formula:.5e}")
for p_val, ratio in scan:
    print(f"P={p_val:.2f}: diagonalized {ratio:.4f},"
          f" sqrt(1-P^2) {np.sqrt(1 - p_val**2):.4f}")
print(f"Gaps 1 and 0.4, P=0.8: ratio {unequal:.4f}")
print(f"Reversed hopping sign, P=0.8: ratio {reversed_sign:.4f}")
print(f"Chain transmission: {chain_t:.5e}, formula {chain_formula:.5e}")
print(f"Spin mixing {mix_angle:.3f} rad: E_J multiplier {mix_ratio:.4f}")
print(f"  diagonalized/determinant: {diag_mix / slope_mix:.5f}")
print("EXAMPLE INPUTS (Pb values rough)")
print(f"Fermi energy: {fermi:.1f} eV; gap: {gap:.2f} meV")
print(f"Temperature: {temperature:.1f} K; kT: {kt:.4f} meV")
print(f"Barrier heights up, down: {u_up:.2f}, {u_dn:.2f} eV")
print(f"Barrier thickness: {thick:.1f} nm; junction side: {side:.0f} um")
print("EXAMPLE RESULTS")
print(f"Normal incidence T_up: {abs(t0u[0])**2:.3e}")
print(f"Normal incidence T_dn: {abs(t0d[0])**2:.3e}")
print(f"Conductance polarization P: {pol:.4f}")
print(f"Reduction factor sqrt(1-P^2): {factor:.4f}")
print(f"Resistance-area product: {1 / (g_area * 1e6):.4e} ohm um^2")
print(f"Normal resistance: {1 / (g_area * (side * 1e3)**2):.2f} ohm")
print(f"I_c R_N unfiltered: {icrn_zero:.4f} mV")
print(f"I_c R_N filtered, formula: {icrn_filter:.4f} mV")
print(f"I_c R_N filtered, all channels: {icrn_full:.4f} mV")
print(f"Critical current density: {jc_full * 1e14:.3f} A/cm2")
print(f"Critical current: {ic * 1e6:.3f} uA")
print("NEGLECTED EFFECTS")
print(f"Unequal channel P: multiplier {channel_ratio:.5f}")
print(f"Spin-mixing angle, normal incidence: {theta:.4f} rad")
print(f"Spin mixing: multiplier {mixing_ratio:.5f}")
print(f"Pb phonon model: coupling {lam_pb}, phonon {phonon_pb} meV")
print(f"  Coulomb parameter {mu_pb}, rough gap {edge_pb:.3f} meV")
print(f"Strong coupling: rough I_c R_N multiplier {strong_pb:.3f}")
print(f"Weak-coupling control: multiplier {strong_weak:.3f}")
print(f"Josephson energy / kT: {ej_over_kt:.2f}")
print(f"Barrier mu0*M: {mag_field:.1f} T; London depth: {london:.0f} nm")
print(f"Barrier flux / flux quantum: {flux_ratio:.2f}")
print(f"Zero-field current multiplier: {abs(np.sinc(flux_ratio)):.4f}")
print(f"Compensating field: {comp_field * 1e3:.1f} mT")
print(f"Zeeman energy in that field: {zeeman:.5f} meV")
print(f"Josephson penetration depth: {lambda_j * 1e6:.0f} um")
print("all assertions hold")
```

It prints:

```
TESTS (left gap = 1, kT = 0.4)
E_J at P=0, diagonalized: 2.11663e-05
E_J at P=0, formula: 2.12071e-05
P=0.30: diagonalized 0.9539, sqrt(1-P^2) 0.9539
P=0.60: diagonalized 0.8000, sqrt(1-P^2) 0.8000
P=0.90: diagonalized 0.4359, sqrt(1-P^2) 0.4359
P=0.99: diagonalized 0.1411, sqrt(1-P^2) 0.1411
Gaps 1 and 0.4, P=0.8: ratio 0.6000
Reversed hopping sign, P=0.8: ratio -0.6000
Chain transmission: 1.59872e-03, formula 1.59964e-03
Spin mixing 1.166 rad: E_J multiplier 0.5917
  diagonalized/determinant: 1.00012
EXAMPLE INPUTS (Pb values rough)
Fermi energy: 9.5 eV; gap: 1.20 meV
Temperature: 4.2 K; kT: 0.3619 meV
Barrier heights up, down: 0.55, 0.85 eV
Barrier thickness: 1.5 nm; junction side: 10 um
EXAMPLE RESULTS
Normal incidence T_up: 9.282e-06
Normal incidence T_dn: 8.461e-07
Conductance polarization P: 0.8066
Reduction factor sqrt(1-P^2): 0.5911
Resistance-area product: 9.6274e+03 ohm um^2
Normal resistance: 96.27 ohm
I_c R_N unfiltered: 1.7529 mV
I_c R_N filtered, formula: 1.0361 mV
I_c R_N filtered, all channels: 1.0313 mV
Critical current density: 10.712 A/cm2
Critical current: 10.712 uA
NEGLECTED EFFECTS
Unequal channel P: multiplier 0.99745
Spin-mixing angle, normal incidence: 0.1090 rad
Spin mixing: multiplier 0.99786
Pb phonon model: coupling 1.5, phonon 5.4 meV
  Coulomb parameter 0.1, rough gap 1.624 meV
Strong coupling: rough I_c R_N multiplier 0.768
Weak-coupling control: multiplier 0.978
Josephson energy / kT: 60.79
Barrier mu0*M: 1.5 T; London depth: 40 nm
Barrier flux / flux quantum: 10.88
Zero-field current multiplier: 0.0107
Compensating field: 27.6 mT
Zeeman energy in that field: 0.00160 meV
Josephson penetration depth: 173 um
all assertions hold
```
